# Surviving Frenkel pairs in iron from a given damage energy: verification in Python

```python
# Result under test: for iron with damage energy Td = 10 keV, the
# athermal recombination-corrected model leaves about 34 Frenkel pairs:
#   N = r*xi,  xi = c + (1-c)*r**b,  r = Td/T0,  T0 = 2*Ed/0.8.
# Ed: threshold displacement energy; b, c: fitted survival parameters;
# xi: surviving fraction of the Norgett-Robinson-Torrens (NRT) number.
# Also tested: ideal cascade count, sensitivities, electronic-loss
# partition, and capture of a diffusing interstitial by vacancies.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(20)
Ed, b, c, Td = 40.0, -0.568, 0.286, 10000.0
efficiency = 0.8


def survivors(energy, threshold=Ed, exponent=b, plateau=c):
    if energy < threshold:
        return 0.0
    ratio = efficiency * energy / (2 * threshold)
    if ratio < 1:
        return 1.0
    return ratio * (plateau + (1 - plateau) * ratio**exponent)


T0 = 2 * Ed / efficiency
r = Td / T0
power = r**b
xi = c + (1 - c) * power
N = survivors(Td)

# Ideal cascade: split energies at random until no atom exceeds 2*Ed.
n_cascades = 4000
energies = np.full(n_cascades, Td)
displaced = 0
while energies.size:
    displaced += np.count_nonzero((energies >= Ed) & (energies <= 2 * Ed))
    parents = energies[energies > 2 * Ed]
    share = rng.random(parents.size)
    energies = np.concatenate((share * parents, (1 - share) * parents))
branching_mean = displaced / n_cascades
ideal_count = Td / (2 * Ed)
# Sampling error of the mean is below 0.1 pair.
assert abs(branching_mean - ideal_count) < 0.5

# Determine A and C in xi = A*T**b + C from the two limiting conditions.
conditions = np.array([[T0**b, 1.0], [(1e30)**b, 1.0]])
A, C = np.linalg.solve(conditions, np.array([1.0, c]))
N_from_conditions = efficiency * Td / (2 * Ed) * (A * Td**b + C)
assert abs(N_from_conditions - N) < 1e-8
assert round(N) == 34


def marginal(energy):
    ratio = energy / T0
    return (c + (1 - c) * (1 + b) * ratio**b) / T0


integrated_N = 1 + quad(marginal, T0, Td, epsabs=1e-10)[0]
assert abs(integrated_N - N) < 1e-7

# Parameter derivatives against central differences.
dN_db = (1 - c) * r**(1 + b) * np.log(r)
dN_dc = r * (1 - power)
dN_dEd = -Td / Ed * marginal(Td)
h = 1e-5
fd_b = (survivors(Td, exponent=b + h) - survivors(Td, exponent=b - h)) / (2*h)
fd_c = (survivors(Td, plateau=c + h) - survivors(Td, plateau=c - h)) / (2*h)
fd_Ed = (survivors(Td, threshold=Ed + h)
         - survivors(Td, threshold=Ed - h)) / (2*h)
assert np.allclose([dN_db, dN_dc, dN_dEd], [fd_b, fd_c, fd_Ed], rtol=1e-6)

# Electronic-loss partition for an iron recoil in iron.
Z, mass_number = 26, 55.845
bohr = const.physical_constants["Bohr radius"][0]
screening = (9 * np.pi**2 / 128)**(1/3) * bohr / np.sqrt(2 * Z**(2/3))
E_L = 2 * Z**2 * const.e / (4 * np.pi * const.epsilon_0 * screening)
k = (32 / (3*np.pi) * np.sqrt(const.m_e / const.atomic_mass)
     * 2**0.75 * Z**(2/3) / np.sqrt(mass_number))


def damage_energy(recoil):
    e = recoil / E_L
    g = 3.4008 * e**(1/6) + 0.40244 * e**0.75 + e
    return recoil / (1 + k * g)


recoil_needed = brentq(lambda E: damage_energy(E) - Td, Td, 3 * Td)
mistaken_damage = damage_energy(Td)
N_mistaken = survivors(mistaken_damage)

# Solve the Lindhard integral equation for eta, the electronic loss.
# Reduced transfer is e*s; s=u**3 removes the endpoint singularity.
nodes, weights = np.polynomial.legendre.leggauss(200)
u = (nodes + 1) / 2
s = u**3
ds = 1.5 * weights * u**2
lam = 1.309
low_integral = np.sum(ds * s**(-4/3)
                      * (1 - (1-s)**(7/6) - s**(7/6)))
low_coefficient = 2 / (lam * low_integral)
e_end = recoil_needed / E_L
seed_grid = np.geomspace(1e-12, 1e-8, 250)
march_grid = np.geomspace(1e-8, e_end, 700)[1:]
grid = np.concatenate(([0.0], seed_grid, march_grid))
eta = np.zeros(grid.size)
n_seed = seed_grid.size + 1
eta[1:n_seed] = k * low_coefficient * seed_grid**(7/6)
for i in range(n_seed, grid.size):
    e = grid[i]
    x = e * np.sqrt(s)
    scatter = lam * x**(1/3) / (1 + (2*lam*x**(4/3))**(2/3))**1.5
    collision_weight = ds * scatter / (2 * e * s**1.5)
    residual = []
    for trial in (0.0, e):
        eta[i] = trial
        change = (np.interp(e * (1-s), grid[:i+1], eta[:i+1])
                  + np.interp(e * s, grid[:i+1], eta[:i+1]) - trial)
        slope = (trial - eta[i-1]) / (e - grid[i-1])
        residual.append(k*np.sqrt(e)*(slope-1)
                        - np.sum(collision_weight*change))
    eta[i] = -residual[0] * e / (residual[1] - residual[0])
damage_integral = (e_end - eta[-1]) * E_L
# The closed partition is a fit, with errors of several percent.
assert abs(damage_integral / Td - 1) < 0.08

# Thermal jumps at room temperature, with rough migration energies.
temperature, attempt, cooling_time = 300.0, 1e13, 1e-11
Em_i, Em_v = 0.3, 0.65
kT = const.k * temperature / const.e
rate_i = attempt * np.exp(-Em_i / kT)
rate_v = attempt * np.exp(-Em_v / kT)

# Walk on spheres: jump to a random point on the largest free sphere.
R, L, distance = 0.5, 3.0, 5.0


def random_directions(shape):
    vectors = rng.normal(size=shape + (3,))
    return vectors / np.linalg.norm(vectors, axis=-1, keepdims=True)


def capture_probability(sinks):
    total = len(sinks)
    walkers = np.tile([distance, 0.0, 0.0], (total, 1))
    captured = 0
    while len(walkers):
        gaps = np.linalg.norm(sinks - walkers[:, None, :], axis=2)
        free = gaps.min(axis=1) - R
        hit = free < 1e-3
        captured += np.count_nonzero(hit)
        active = ~hit & (np.linalg.norm(walkers, axis=1) < 1000)
        walkers, sinks, free = walkers[active], sinks[active], free[active]
        walkers = walkers + free[:, None] * random_directions((len(walkers),))
    return captured / total


single_capture = capture_probability(np.zeros((20000, 1, 3)))
# Sampling error is about 0.002; the distant cutoff adds below 0.001.
assert abs(single_capture - R / distance) < 0.012
n_walks, n_vacancies = 8000, round(N)
radii = L * rng.random((n_walks, n_vacancies, 1))**(1/3)
vacancies = radii * random_directions((n_walks, n_vacancies))
group_capture = capture_probability(vacancies)
capture_bound = (L + R) / distance
assert R / distance < group_capture < capture_bound + 0.02

print(f"Threshold displacement energy Ed = {Ed:.1f} eV")
print(f"Parameters b = {b:.3f}, c = {c:.3f} (dimensionless)")
print(f"Damage energy = {Td:.0f} eV = {Td/1000:.1f} keV")
print(f"Joining energy T0 = {T0:.1f} eV")
print(f"Ideal cascade count = {ideal_count:.2f} pairs")
print(f"Random branching mean = {branching_mean:.2f} pairs")
print(f"NRT number r = {r:.2f} pairs")
print(f"ln r = {np.log(r):.5f} (dimensionless)")
print(f"r**b = {power:.5f} (dimensionless)")
print(f"(1-c)*r**b = {(1-c)*power:.5f} (dimensionless)")
print(f"Surviving fraction xi = {xi:.5f} (dimensionless)")
print(f"Plateau contribution = {c*r:.2f} pairs")
print(f"Power-law contribution = {(1-c)*r*power:.2f} pairs")
print(f"Surviving number N = {N:.2f} pairs")
print(f"N from limiting conditions = {N_from_conditions:.2f} pairs")
print(f"N from integrated marginal yield = {integrated_N:.2f} pairs")
print(f"Pairs removed from NRT number = {r-N:.2f} pairs")
print(f"Damage energy per survivor = {Td/N:.1f} eV")
print(f"Marginal yield = {1000*marginal(Td):.3f} pairs/keV")
print(f"dN/db = {dN_db:.2f} pairs")
print(f"dN/dc = {dN_dc:.2f} pairs")
print(f"dN/dEd = {dN_dEd:.3f} pairs/eV")
print(f"Change for b + 0.02 = {survivors(Td, exponent=b+0.02)-N:.2f} pairs")
print(f"Change for c + 0.01 = {survivors(Td, plateau=c+0.01)-N:.2f} pairs")
print(f"N at Ed = 36 eV: {survivors(Td, threshold=36):.2f} pairs")
print(f"N at Ed = 44 eV: {survivors(Td, threshold=44):.2f} pairs")
print(f"Iron Z = {Z}, relative atomic mass = {mass_number:.3f}")
print(f"Lindhard energy E_L = {E_L/1000:.2f} keV")
print(f"Electronic-loss parameter k = {k:.4f} (dimensionless)")
print(f"Recoil energy needed = {recoil_needed/1000:.2f} keV")
print(f"Approximate integral-equation damage energy there = {damage_integral/1000:.2f} keV")
print(f"Damage energy of a 10 keV recoil = {mistaken_damage/1000:.2f} keV")
print(f"Survivors for a 10 keV recoil = {N_mistaken:.2f} pairs")
print(f"Temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Rough migration energies: i {Em_i:.2f}, v {Em_v:.2f} eV")
print(f"Attempt frequency = {attempt:.1e} 1/s")
print(f"Rough cooling time = {cooling_time*1e12:.0f} ps")
print(f"Interstitial jump rate = {rate_i:.2e} 1/s")
print(f"Interstitial jumps while cooling = {rate_i*cooling_time:.2e}")
print(f"Mean interstitial waiting time = {1e9/rate_i:.1f} ns")
print(f"Mean vacancy waiting time = {1e3/rate_v:.1f} ms")
print(f"Capture geometry R, L, d = {R:.1f}, {L:.1f}, {distance:.1f} nm")
print(f"Single-vacancy capture: formula {R/distance:.3f}, "
      f"simulation {single_capture:.3f}")
print(f"Number of vacancies in group = {n_vacancies}")
print(f"First-interstitial capture by group = {group_capture:.2f}")
print(f"Enclosing-sphere capture bound = {capture_bound:.2f}")
print("checks complete")
```

It prints:

```
Threshold displacement energy Ed = 40.0 eV
Parameters b = -0.568, c = 0.286 (dimensionless)
Damage energy = 10000 eV = 10.0 keV
Joining energy T0 = 100.0 eV
Ideal cascade count = 125.00 pairs
Random branching mean = 125.06 pairs
NRT number r = 100.00 pairs
ln r = 4.60517 (dimensionless)
r**b = 0.07311 (dimensionless)
(1-c)*r**b = 0.05220 (dimensionless)
Surviving fraction xi = 0.33820 (dimensionless)
Plateau contribution = 28.60 pairs
Power-law contribution = 5.22 pairs
Surviving number N = 33.82 pairs
N from limiting conditions = 33.82 pairs
N from integrated marginal yield = 33.82 pairs
Pairs removed from NRT number = 66.18 pairs
Damage energy per survivor = 295.7 eV
Marginal yield = 3.086 pairs/keV
dN/db = 24.04 pairs
dN/dc = 92.69 pairs
dN/dEd = -0.771 pairs/eV
Change for b + 0.02 = 0.50 pairs
Change for c + 0.01 = 0.93 pairs
N at Ed = 36 eV: 37.24 pairs
N at Ed = 44 eV: 31.01 pairs
Iron Z = 26, relative atomic mass = 55.845
Lindhard energy E_L = 174.10 keV
Electronic-loss parameter k = 0.1571 (dimensionless)
Recoil energy needed = 13.72 keV
Approximate integral-equation damage energy there = 9.91 keV
Damage energy of a 10 keV recoil = 7.42 keV
Survivors for a 10 keV recoil = 25.80 pairs
Temperature = 300 K; kT = 0.02585 eV
Rough migration energies: i 0.30, v 0.65 eV
Attempt frequency = 1.0e+13 1/s
Rough cooling time = 10 ps
Interstitial jump rate = 9.12e+07 1/s
Interstitial jumps while cooling = 9.12e-04
Mean interstitial waiting time = 11.0 ns
Mean vacancy waiting time = 8.3 ms
Capture geometry R, L, d = 0.5, 3.0, 5.0 nm
Single-vacancy capture: formula 0.100, simulation 0.102
Number of vacancies in group = 34
First-interstitial capture by group = 0.51
Enclosing-sphere capture bound = 0.70
checks complete
```
